# Two-photon amplitude as a single residue of the quadratic response function

Rydberg units are used, with $\hbar=1$, energies in Ry and lengths in bohr; an electric field $E$ along $x$ adds $Fx$ to the electronic Hamiltonian, with $F=eE$ in Ry/bohr. The unperturbed Hamiltonian $H_0$ has a nondegenerate ground state $|0\rangle$ and excitation energies $\omega_n>0$, with $\omega_0=0$. The perturbation is $V(t)=\sum_jF_jB_je^{-i\omega_jt}$ with Hermitian $B_j$, each component accompanied by its complex conjugate, and it is switched on slowly in the remote past. The quadratic response function of an observable $A$ is defined by the part of $\langle A\rangle(t)$ of second order in the field,
$$\langle A\rangle^{(2)}=\tfrac12\sum_{jk}F_jF_k\,\langle\langle A;B_j,B_k\rangle\rangle\,e^{-i(\omega_j+\omega_k)t},$$
symmetric in $j,k$. For two components $B,\omega_b$ and $C,\omega_c$ the sum frequency is $\omega_\sigma=\omega_b+\omega_c$. The single residue at a nondegenerate state $f$ is the limit of $(\omega_\sigma-\omega_f)\langle\langle A;B,C\rangle\rangle$ as $\omega_c\to\omega_f-\omega_b$ at fixed $\omega_b$, where neither $\omega_b$ nor $\omega_f-\omega_b$ equals any $\pm\omega_n$, $n>0$.

The density matrix obeys $i\dot\rho=[H_0+V,\rho]$. Insert $\rho=\rho_0+\sum_jF_j\rho^{j}e^{-i\omega_jt}+\frac12\sum_{jk}F_jF_k\rho^{jk}e^{-i(\omega_j+\omega_k)t}$ with $\rho_0=|0\rangle\langle0|$. The second-order source $\sum_{jk}F_jF_k[B_j,\rho^k]$ equals $\frac12\sum_{jk}F_jF_k([B_j,\rho^k]+[B_k,\rho^j])$ after relabelling, so the factor $\frac12$ drops out:
$$\omega_b\rho^B=[H_0,\rho^B]+[B,\rho_0],\qquad \omega_\sigma\rho^{BC}=[H_0,\rho^{BC}]+[B,\rho^C]+[C,\rho^B],\tag{1}$$
and $\langle\langle A;B,C\rangle\rangle=\mathrm{Tr}A\rho^{BC}$. In the eigenbasis $[H_0,\rho]_{mn}=(\omega_m-\omega_n)\rho_{mn}$. The commutator $[B,\rho_0]$ has the elements $B_{n0}$ at $(n,0)$ and $-B_{0n}$ at $(0,n)$ for $n>0$ and no others, hence
$$\rho^B_{n0}=\frac{B_{n0}}{\omega_b-\omega_n},\qquad\rho^B_{0n}=-\frac{B_{0n}}{\omega_b+\omega_n},\tag{2}$$
and all other elements vanish.

Every element $\rho^{BC}_{mn}$ carries the denominator $\omega_\sigma-\omega_m+\omega_n$, so each block must be inspected for a pole. For $m,n>0$, (2) gives $[B,\rho^C]_{mn}=B_{m0}\rho^C_{0n}-\rho^C_{m0}B_{0n}$. In the sum of this and its $B\leftrightarrow C$ partner, the terms with $B_{m0}C_{0n}$ are
$$-B_{m0}C_{0n}\left[\frac1{\omega_c+\omega_n}+\frac1{\omega_b-\omega_m}\right]=-B_{m0}C_{0n}\frac{\omega_\sigma-\omega_m+\omega_n}{(\omega_c+\omega_n)(\omega_b-\omega_m)}.$$
The numerator cancels the denominator, and $\rho^{BC}_{mn}=\rho^B_{m0}\rho^C_{0n}+\rho^C_{m0}\rho^B_{0n}$ has no pole in $\omega_\sigma$. For the $(0,0)$ element the terms with $B_{0n}C_{n0}$ are $1/(\omega_c-\omega_n)+1/(\omega_b+\omega_n)$, whose numerator $\omega_\sigma$ cancels in the same way. The elements $(0,n)$ have the denominator $\omega_\sigma+\omega_n$. The pole at $\omega_f$ therefore sits in $\rho^{BC}_{f0}$ alone. There $[B,\rho^C]_{f0}=\sum_{n>0}B_{fn}\rho^C_{n0}-\rho^C_{f0}B_{00}$, because $\rho^C_{00}=0$ and $\rho^C_{fn}=0$ for $n>0$. The last term shifts the diagonal element $n=f$, which is expressed by $\bar B=B-B_{00}$. The trace contains $A_{0f}\rho^{BC}_{f0}$, and reversing the sign of the denominators in (2) gives
$$\lim(\omega_\sigma-\omega_f)\langle\langle A;B,C\rangle\rangle=-A_{0f}S_f,\qquad S_f=\sum_{n>0}\left[\frac{\bar B_{fn}C_{n0}}{\omega_n-\omega_c}+\frac{\bar C_{fn}B_{n0}}{\omega_n-\omega_b}\right].\tag{3}$$
The residue is thus the product of a one-photon moment and the amplitude $S_f$, not the amplitude itself. $A$ must be chosen with $A_{0f}\neq0$ and divided out. If $f$ is degenerate, the same steps give the sum of $-A_{0f}S_f$ over the level. The case $\omega_b=0$ is excluded because it puts $\omega_c$ on $\omega_f$.

The bars can be traded for the term $n=0$. With unbarred operators that term is $-B_{f0}C_{00}/\omega_c-C_{f0}B_{00}/\omega_b$, while the bars in (3) contribute $-B_{00}C_{f0}/(\omega_f-\omega_c)-C_{00}B_{f0}/(\omega_f-\omega_b)$. For general matrix elements the two agree when $\omega_f-\omega_c=\omega_b$, that is on the energy shell, and differ off it.

That $S_f$ is the two-photon amplitude follows from the wavefunction. Take $V=Fx\cos\omega t$ with $2\omega\approx\omega_f$. The constant $x_{00}$ produces a common phase of all states, so $x$ may be replaced by $\bar x$. The amplitudes obey $i\dot c_m=\omega_mc_m+F\cos\omega t\sum_n\bar x_{mn}c_n$. To first order the absorbing part is $c_n=\frac F2x_{n0}c_0e^{-i\omega t}/(\omega-\omega_n)$. Inserted in the equation for $c_f$, with the $e^{-i\omega t}$ half of the cosine, it gives a resonant drive $Wc_0e^{-2i\omega t}$,
$$W=\frac{F^2}4\sum_{n>0}\frac{\bar x_{fn}x_{n0}}{\omega-\omega_n}=-\frac{F^2S_f}8,$$
because both terms of (3) are equal for $B=C=x$, $\omega_b=\omega_c=\omega$. To leading order in $F$, and in the frame rotating at $2\omega$, states $0$ and $f$ form a two-level problem with coupling $W$ and detuning $\delta=\omega_f-2\omega$, which includes level shifts of order $F^2$. The quasi-energies are split by $\sqrt{\delta^2+4|W|^2}$, with minimum $2|W|=F^2|S_f|/4$. If $f$ decays, $\delta\to\delta-i\Gamma/2$ with $\Gamma\gg|W|$, the ground level moves to $-|W|^2/(\delta-i\Gamma/2)$, and its population decays at minus twice the imaginary part,
$$R=2\pi|W|^2\mathcal L,\qquad\mathcal L=\frac{\Gamma/2\pi}{\delta^2+\Gamma^2/4},$$
with peak $\mathcal L=2/\pi\Gamma$. This is the two-photon part of the decay, of order $F^4$. If $x_{f0}\ne0$, a frequency-independent width on $f$ also gives a one-photon tail of order $F^2$, which the two-level reduction leaves out and which is the larger at weak field. In Gaussian form the intensity is $cE^2/8\pi=\omega\Phi$ with photon flux $\Phi$, and $e^2/c=\alpha$, so $F^2=8\pi\alpha\omega\Phi$ and $R=2\pi^3\alpha^2\omega^2|S_f|^2\mathcal L\Phi^2$. Each transition removes two photons; defining $\sigma$ by the photon loss $2R=\sigma\Phi^2$ gives, for a fixed orientation,
$$\sigma=4\pi^3\alpha^2\omega^2|S_f|^2\mathcal L.\tag{4}$$

Formula (3) needs many-body moments between excited states, which time-dependent Kohn–Sham theory, having no interacting wavefunctions, cannot evaluate as matrix elements; the residue can instead be taken in its response function. Consider a closed shell with real orbitals on sites $s$ (integrals replace the sums in the continuum), local $A,B,C$, the density matrix $\gamma$ per spin and the density $n_s=2\gamma_{ss}$. In the adiabatic approximation the Hartree-exchange-correlation potential is a function $v_s(n)$ of the instantaneous density, with $f_{st}=\partial v_s/\partial n_t$ and $g_{stu}=\partial^2v_s/\partial n_t\partial n_u$, both symmetric because $v$ is the gradient of an energy. The equation is $i\dot\gamma=[h+\delta v+V,\gamma]$, where $h$ is the ground-state Kohn–Sham Hamiltonian. Expanding $\delta v=f\,\delta n+\frac12g\,\delta n\,\delta n$ with $\delta n$ written like $\rho$ above, the first-order potential is the dressed $b^B=B+fn^B$ and the second-order one is $fn^{BC}+gn^Bn^C$, where $(gn^Bn^C)_s=\sum_{tu}g_{stu}n^B_tn^C_u$. Then (1) becomes
$$\omega_b\gamma^B=[h,\gamma^B]+[b^B,\gamma_0],$$
$$\omega_\sigma\gamma^{BC}=[h,\gamma^{BC}]+[fn^{BC}+gn^Bn^C,\gamma_0]+[b^B,\gamma^C]+[b^C,\gamma^B].\tag{5}$$
Let $i,j$ label occupied orbitals (block o) and $a,b$ virtual ones (block v), $\Delta_{ai}=\varepsilon_a-\varepsilon_i$, $X_{ai}=\gamma_{ai}$, $Y_{ai}=\gamma_{ia}$. For any $w$, $[w,\gamma_0]$ has the elements $w_{ai}$ and $-w_{ia}$ and no oo or vv block. So $\gamma^B$ has no such blocks, and $(\Delta_{ai}-\omega_b)X^B_{ai}=-b^B_{ai}$, $(\Delta_{ai}+\omega_b)Y^B_{ai}=-b^B_{ai}$, with $b^B$ symmetric. Multiplying by $\phi_a$ and summing defines $\delta\phi_i^+=\sum_a\phi_aX^B_{ai}$, $\delta\phi_i^-=\sum_a\phi_aY^B_{ai}$ and gives the Sternheimer equations
$$P_c(h-\varepsilon_i\mp\omega_b)\,\delta\phi_i^\pm=-P_c\,b^B\phi_i,\qquad n^B=2\sum_i\phi_i(\delta\phi_i^++\delta\phi_i^-),\tag{6}$$
with $P_c=1-\gamma_0$, solved self-consistently. Moving $fn^B$ to the left gives the equivalent form $(\Lambda-\omega_b\sigma_z)Z^B=-\binom{B_{ai}}{B_{ai}}$ for $Z=\binom XY$, with
$$\Lambda=\begin{pmatrix}\Delta+K&K\\K&\Delta+K\end{pmatrix},\quad K_{ai,bj}=2\sum_{st}\phi_a\phi_i(s)f_{st}\,\phi_b\phi_j(t),\quad\sigma_z=\begin{pmatrix}1&0\\0&-1\end{pmatrix}.$$

Assume a stable ground state, $\Lambda$ positive definite. Then $\sigma_zZ=\Omega^{-1}\Lambda Z$ is a symmetric eigenproblem with positive metric, whose vectors form a basis. Swapping $X$ and $Y$ turns a solution $Z_n$ with $\Omega_n>0$ into $\bar Z_n$ with $-\Omega_n$. Symmetry of $\Lambda$ makes vectors of different eigenvalue orthogonal in $\sigma_z$, and $Z_n^T\sigma_zZ_n=Z_n^T\Lambda Z_n/\Omega_n>0$ can be scaled to $1$, whence $\bar Z_n^T\sigma_z\bar Z_n=-1$. Therefore $Z_n^T(\Lambda-\omega\sigma_z)Z_n=\Omega_n-\omega$ and $\bar Z_n^T(\Lambda-\omega\sigma_z)\bar Z_n=\Omega_n+\omega$, the cross terms vanish, and
$$(\Lambda-\omega\sigma_z)^{-1}=\sum_n\left[\frac{Z_nZ_n^T}{\Omega_n-\omega}+\frac{\bar Z_n\bar Z_n^T}{\Omega_n+\omega}\right].\tag{7}$$
The linear response $2\,\mathrm{Tr}A\gamma^B=2\sum_{ai}A_{ai}(X^B+Y^B)_{ai}$ then has the pole $2a_fb_f/(\omega-\Omega_f)$, with $a_f=\sum_{ai}A_{ai}(X^f+Y^f)_{ai}$ and $b_f$ likewise. The exact pole, from (2), is $A_{0f}B_{f0}/(\omega-\omega_f)$, which identifies the transition moment $A_{0f}=\sqrt2\,a_f$.

In second order the commutator equation conserves $\gamma^2=\gamma$, whose $F_bF_c$ part is $\gamma^{BC}=\gamma_0\gamma^{BC}+\gamma^{BC}\gamma_0+Q$ with $Q=\gamma^B\gamma^C+\gamma^C\gamma^B$. In the oo block this reads $\gamma^{BC}=2\gamma^{BC}+Q$, in the vv block $\gamma^{BC}=Q$. These two blocks, together called $\gamma^\parallel=-Q_{oo}+Q_{vv}$, are products of first-order solutions and have no pole in $\omega_\sigma$. Split $n^{BC}$ into the density $n^\parallel$ of $\gamma^\parallel$ and that of the vo and ov blocks. The latter is absorbed in $\Lambda$ as before, and (5) becomes $(\Lambda-\omega_\sigma\sigma_z)Z^{BC}=-r$ with
$$r=\binom{M_{ai}+w_{ai}}{-M_{ia}+w_{ai}},\quad M=[b^B,\gamma^C]+[b^C,\gamma^B],\quad w=fn^\parallel+gn^Bn^C,$$
the lower row being the $(i,a)$ element of (5) multiplied by $-1$. By (7), $Z^{BC}\to Z_f(Z_f^Tr)/(\omega_\sigma-\Omega_f)$ near a nondegenerate $\Omega_f$, so the residue of $2\,\mathrm{Tr}A\gamma^{BC}$ is $2a_fZ_f^Tr=\sqrt2A_{0f}Z_f^Tr$. The factorisation (3) is recovered, with $S_f=-\sqrt2\,Z_f^Tr$.

To evaluate $Z_f^Tr$, define for $v\times o$ matrices $P,P'$ and symmetric $b$
$$T[b;P,P']=\sum_{ai}P_{ai}\Big(\sum_bb_{ab}P'_{bi}-\sum_jP'_{aj}b_{ji}\Big),$$
which is symmetric in $P,P'$. Since $\gamma^C$ has vo and ov blocks alone, $[b,\gamma^C]_{ai}=\sum_bb_{ab}X^C_{bi}-\sum_jX^C_{aj}b_{ji}$ and $-[b,\gamma^C]_{ia}=\sum_bY^C_{bi}b_{ba}-\sum_jb_{ij}Y^C_{aj}$; contracted with $X^f$ and $Y^f$ they give $T[b;X^f,X^C]$ and $T[b;Y^f,Y^C]$. For the local potential $w$, $\sum_{ai}(X^f+Y^f)_{ai}w_{ai}=\frac12\sum_sn^f_sw_s$ with the transition density $n^f=2\sum_{ai}\phi_a\phi_i(X^f+Y^f)_{ai}$. The symmetry of $f$ turns $\frac12n^f\!\cdot fn^\parallel$ into $\frac12v^f\!\cdot n^\parallel=\mathrm{Tr}\,v^f\gamma^\parallel$ with $v^f=fn^f$. With $(\gamma^B\gamma^C)_{ab}=\sum_iX^B_{ai}Y^C_{bi}$ and $(\gamma^C\gamma^B)_{ij}=\sum_aY^C_{ai}X^B_{aj}$, the first minus the second, traced with $v^f$, is $T[v^f;X^B,Y^C]$, and the remaining two products give $T[v^f;Y^B,X^C]$. Collecting,
$$\begin{aligned}S_f=-\sqrt2\Big\{&T[b^B;X^f,X^C]+T[b^B;Y^f,Y^C]+T[b^C;X^f,X^B]+T[b^C;Y^f,Y^B]\\&+T[v^f;X^B,Y^C]+T[v^f;Y^B,X^C]+\tfrac12\sum_{stu}g_{stu}n^f_sn^B_tn^C_u\Big\},\end{aligned}\tag{8}$$
at $\omega_c=\Omega_f-\omega_b$. It needs one eigenvector and two Sternheimer solutions, no second-order equation, and $A$ has dropped out. In terms of the orbital responses $P_i=\sum_a\phi_aP_{ai}$, $T=\sum_i\langle P_i|b|P'_i\rangle-\sum_{ij}\langle P_i|P'_j\rangle b_{ji}$ without complex conjugation, so evaluating $T$ requires no virtual orbitals.

The numerical check tests these steps. Real-time propagation with exponential switching gives, for twice the second-order part of $\langle A\rangle$ at the final time divided by the squared amplitude of the cosine fields, $-54.01657$ against $-54.01658$ from (1) for five levels with complex operators, and $150.64647$ against $150.64648$ bohr$^3$/Ry$^2$ from (5) for a four-site, four-electron model with a nonlinear potential. Contour integrals of the full second-order solution, which use neither idempotency nor eigenvectors, reproduce (3), vanish at the four differences $\omega_m-\omega_n$ examined, and reproduce (8) for all four states with two choices of $A$; the agreement fails if the $g$ term is dropped. The on-shell identity and its failure off shell are tested as well.

Equation (8) is the residue of the adiabatic response function, and its pole structure differs from that of (3). First, by (7) the poles in $\omega_\sigma$ lie at $\pm\Omega_n$, and there are as many $\Omega_n$ as occupied–virtual pairs. Interacting states beyond that number have no pole, and no amplitude can be extracted for them. Second, (8) contains products of the two first-order solutions, and hence of their denominators, besides terms with a single solution, while each term of (3) has one denominator. Near $\omega_b=\Omega_n$, (7) gives $Z^B\approx-Z_nB_{n0}/[\sqrt2(\Omega_n-\omega_b)]$, and the singular parts of $n^B$ and $b^B$ are $n^n$ and $v^n$ times the same factor. With the like statement for $C$ near $\Omega_m$, the most singular term is
$$S_f\approx\frac{G\,B_{n0}C_{m0}}{2(\Omega_n-\omega_b)(\Omega_m-\omega_c)},$$
where $G$ is (8) evaluated with $(Z_n,n^n,v^n)$ and $(Z_m,n^m,v^m)$ in place of the responses; $G=0$ when $f=g=0$. On shell the two denominators add up to $\Omega_n+\Omega_m-\Omega_f$, and $1/pq=(1/p+1/q)/(p+q)$ shows that the coefficient of $B_{n0}/(\Omega_n-\omega_b)$ contains $GC_{m0}/[2(\Omega_n+\Omega_m-\Omega_f)]$. In (3) that coefficient is the finite moment $\bar C_{fn}$; here it diverges when $\Omega_f=\Omega_n+\Omega_m$ and $G\ne0$. For $\Omega_f=2\Omega_n$ and $\omega_{b,c}=\Omega_n\pm\eta$, (8) behaves as $-GB_{n0}C_{n0}/2\eta^2$, whereas (3) at $\omega_f=2\omega_n$ grows at most as $1/\eta$. In the four-site model a central hopping of $0.15329$ Ry gives $\Omega_4=0.59386$ Ry $=2\Omega_1$ and $|G|=0.00171$ Ry, and $|\eta^2S|$ computed from (8) is $0.002000$ bohr$^2$ Ry, as the formula with $G$ predicts. Third, by (7) the first-order solutions also have poles at $\omega_b=-\Omega_n$, where the field component $B$ takes energy out of the system. In general (8) inherits them. In (3) the poles at negative $\omega_b$ come instead from $\omega_m-\omega_c=\omega_b+\omega_m-\omega_f$ on shell, one for each state $m$ above $f$, and for a double excitation with $\omega_m\approx\omega_f+\omega_n$ that pole lies near $-\omega_n$. In the dimer below the adiabatic pole is the displaced image of this path: for $S_1$ at $U=0.005$ Ry the exact pole lies at $\omega_b=\omega_1-\omega_2=-0.2841$ Ry with residue $x_{12}x_{02}=0.025$ bohr$^2$ and the adiabatic one at $-0.2816$ Ry with residue $0.025$ bohr$^2$, while at $U=0.1$ Ry they are $-0.3111$ Ry, $0.411$ bohr$^2$ and $-0.2698$ Ry, $0.620$ bohr$^2$. These poles of (8) are a property of the kernels. They drop out when $f=g=0$, because then $Y^f=0$ and $v^f=0$, and (8) contains only $X^B$ and $X^C$, which have no such pole.

For a direct comparison with the sum over states take the asymmetric Hubbard dimer with two electrons: hopping $t=0.1$ Ry, repulsion $U=0.1$ Ry, site energies $\mp u$ with $u=0.1$ Ry, separation $d=4$ bohr, and $x=(d/2)D$ with $D=n_2-n_1$. In the singlet basis $|2,0\rangle,|1,1\rangle,|0,2\rangle$ the Hamiltonian has the diagonal $U-2u,\,0,\,U+2u$ and $-\sqrt2t$ between neighbours, and $D=\mathrm{diag}(-2,0,2)$. Diagonalisation gives $\omega_1=0.26565$ Ry, $\omega_2=0.57675$ Ry and, in bohr, with phases chosen so that $x_{f0}>0$, $x_{00}=-2.23619$, $x_{11}=-0.99731$, $x_{22}=3.23350$, $x_{01}=2.19394$, $x_{02}=0.24114$, $x_{12}=1.70386$. For two equal photons (3) gives, in bohr$^2$/Ry,
$$S_1=\frac{2(1.23888)(2.19394)}{0.13282}+\frac{2(1.70386)(0.24114)}{0.57675-0.13282}=40.93+1.85=42.78,$$
$$S_2=\frac{2(1.70386)(2.19394)}{0.26565-0.28838}+\frac{2(5.46969)(0.24114)}{0.28838}=-328.93+9.15=-319.78,$$
where $1.23888=x_{11}-x_{00}$ and $5.46969=x_{22}-x_{00}$. $S_1$ is dominated by the change of dipole moment. $S_2$ is dominated by the path through state 1, which lies $0.023$ Ry below the photon energy and so makes the denominator small and negative. The contour residues with $A=x$ are $-93.85$ and $77.11$ bohr$^3$/Ry, equal to $-2.19394\times42.778$ and $0.24114\times319.78$. At $F=10^{-4}$ Ry/bohr the smallest Floquet gaps are $1.06945\times10^{-7}$ and $7.9942\times10^{-7}$ Ry, against $F^2|S_f|/4=1.06945\times10^{-7}$ and $7.9945\times10^{-7}$ Ry. With $\Gamma=0.01$ Ry placed on the resonant component of $f$ alone, the Floquet decay rates at $F=2\times10^{-4}$ Ry/bohr are $1.8300\times10^{-11}$ and $1.0223\times10^{-9}$ Ry, against $R=1.8300\times10^{-11}$ and $1.0226\times10^{-9}$ Ry. The restriction removes the one-photon tail, $\frac14F^2x_{f0}^2\Gamma[(\omega_f-\omega)^{-2}+(\omega_f+\omega)^{-2}]$, which for state 1 would be $3.0\times10^{-8}$ Ry. With the peak $\mathcal L=63.662$ Ry$^{-1}$, (4) gives $4\pi^3\alpha^2(0.13282)^2(42.778)^2(63.662)=13.57$ bohr$^4$/Ry for state 1; one such unit is $3.7936$ GM ($1$ GM $=10^{-50}$ cm$^4$ s), so $\sigma=51.5$ GM. State 2 gives $1.36\times10^4$ GM, with no width assigned to the nearby intermediate state.

The adiabatic potential is taken to be the exact ground-state one, which is exact for static fields and is obtained from the exact energy $E(u)$. The potential term is $uD$, so the Hellmann–Feynman theorem gives $\langle D\rangle=E'(u)$, written $D$ from here on. Two noninteracting electrons with site energies $\mp u_s$ have the energy $-2\sqrt{u_s^2+t^2}$ and $D=-2u_s/\sqrt{u_s^2+t^2}$, which inverts to $u_s=-tD/\sqrt{4-D^2}$. The interaction potential is $\mp(u_s-u)$ as a function of $D$. With $du/dD=1/E''$ and $d^2u/dD^2=-E'''/E''^3$ by the rule for inverse functions, the kernels are $f_{st}=\tau_s\tau_tf$ and $g_{stu}=\tau_s\tau_t\tau_ug$, $\tau=(-1,1)$, with
$$f=-\frac{4t}{(4-D^2)^{3/2}}-\frac1{E''},\qquad g=-\frac{12tD}{(4-D^2)^{5/2}}+\frac{E'''}{E''^3}.$$
With $D=-1.11810$, $E''=-9.1101$ Ry$^{-1}$ and $E'''=72.9188$ Ry$^{-2}$, $f=-0.08772+0.10977=0.02205$ Ry and $g=0.10700-0.09644=0.01056$ Ry. These kernels reproduce the static quadratic response $(d/2)^3E'''=583.35$ bohr$^3$/Ry$^2$, which the program confirms for both (1) and (5) at low frequency. Further $u_s=0.06743$ Ry and $\Delta=2\sqrt{u_s^2+t^2}=0.24122$ Ry. For one pair, the sum and difference of the two rows of $\Lambda Z=\Omega\sigma_zZ$ are $(\Delta+2K)(X+Y)=\Omega(X-Y)$ and $\Delta(X-Y)=\Omega(X+Y)$, so $\Omega^2=\Delta(\Delta+2K)$ with $K=2fD_{ai}^2$. The static noninteracting response from (6) is $\chi_s=dD/du_s=-4D_{ai}^2/\Delta$, so $\Omega^2=\Delta^2(1-f\chi_s)=\Delta^2\chi_s/E''$, using $f=1/\chi_s-1/E''$. With $1/\chi_s=-0.08772$ Ry, $\Omega=0.24122/\sqrt{0.08772\times9.1101}=0.2698$ Ry, above $\omega_1$ by $0.0042$ Ry.

At the photon energy $\Omega/2=0.13492$ Ry the four $b$ terms, the two $v^f$ terms and the $g$ term of (8) give $52.14-4.03-6.91=41.20$ bohr$^2$/Ry, and the contour residue $-91.35$ bohr$^3$/Ry equals $-2.21730\times41.2007$, the first factor being the adiabatic $x_{01}$. The amplitude is $0.963$ of the exact $S_1$, and $\sigma=49.3$ GM. The $g$ term is about four times the remaining error of $1.58$ bohr$^2$/Ry. With one pair there is one pole, and the adiabatic residue at $\omega_2$ vanishes to rounding error, although state 2 has the larger exact amplitude by a factor $7.5$. This is the state with $x_{02}=0$ at $U=0$, the double excitation.

At $U=0$ both kernels vanish and the two routes agree, $S_1=80.00$ bohr$^2$/Ry. For $U=0.05$, $0.10$ and $0.20$ Ry, each amplitude taken at half its own excitation energy, the exact values are $65.03$, $42.78$ and $-9.73$ and the adiabatic ones $64.69$, $41.20$ and $-16.43$ bohr$^2$/Ry. The differences, $0.34$, $1.58$ and $6.70$ bohr$^2$/Ry, are $0.5\%$, $3.7\%$ and $69\%$ of the magnitude of the exact amplitude. Both amplitudes change sign between $U=0.1$ and $0.2$ Ry, and the last percentage reflects a growing difference set against an amplitude that has become small.

## Calculated quantities

```
5-level 2nd-order signal/F^2: real time -54.01657, hierarchy -54.01658 Ry^-2
5-level residue vs SOS, max rel. error 8.0e-16; apparent-pole residue 6.5e-16 Ry^-1
4-site 2nd-order <x>/F^2: real time 150.64647, hierarchy 150.64648 bohr^3/Ry^2
4-site Omega_n (Ry): 0.29855 0.43096 0.48459 0.58948
4-site S_xy f=1, wb=0.12 Ry: formula 5.82416, contour 5.82416 bohr^2/Ry
4-site S_xy f=2, wb=0.12 Ry: formula -139.31033, contour -139.31033 bohr^2/Ry
4-site S_xy f=3, wb=0.12 Ry: formula -11.90829, contour -11.90829 bohr^2/Ry
4-site S_xy f=4, wb=0.12 Ry: formula 17.79280, contour 17.79280 bohr^2/Ry
tuned t23 0.15329 Ry: Omega_1 0.29693 Ry, Omega_4 0.59386 Ry, |G| 0.00171 Ry
double pole |delta^2 S|: numerical 0.002000, from G 0.002000 bohr^2 Ry
dimer: t 0.1 Ry, U 0.1 Ry, u 0.1 Ry, d 4.0 bohr
exact w1 0.26565 Ry, w2 0.57675 Ry
x00 -2.23619, x11 -0.99731, x22 3.23350 bohr
x01 2.19394, x02 0.24114, x12 1.70386 bohr
Lorentzian FWHM 0.01 Ry, peak 63.6620 1/Ry; 1 bohr^4/Ry = 3.79358 GM
f=1: photon 0.13282 Ry; SOS terms n=1 40.9269, n=2 1.8510 bohr^2/Ry
f=1: S 42.7780 bohr^2/Ry; contour residue -93.8523 bohr^3/Ry; -res/x0f 42.7780 bohr^2/Ry
f=1: F 1e-04 Ry/bohr: Floquet gap 1.06945e-07, F^2|S|/4 1.06945e-07 Ry
f=1: F 2e-04 Ry/bohr: Floquet rate 1.8300e-11, golden rule 1.8300e-11 Ry
f=1: peak sigma 13.5741 bohr^4/Ry = 51.495 GM
f=2: photon 0.28838 Ry; SOS terms n=1 -328.9289, n=2 9.1474 bohr^2/Ry
f=2: S -319.7815 bohr^2/Ry; contour residue 77.1111 bohr^3/Ry; -res/x0f -319.7815 bohr^2/Ry
f=2: F 1e-04 Ry/bohr: Floquet gap 7.99424e-07, F^2|S|/4 7.99454e-07 Ry
f=2: F 2e-04 Ry/bohr: Floquet rate 1.0223e-09, golden rule 1.0226e-09 Ry
f=2: peak sigma 3575.5879 bohr^4/Ry = 13564.290 GM
D=E' -1.11810, E'' -9.1101 1/Ry, E''' 72.9188 1/Ry^2
static <<x;x,x>> 583.351 bohr^3/Ry^2 (exact and adiabatic agree)
u_s 0.06743 Ry, KS gap 0.24122 Ry, f 0.022049 Ry, g 0.010557 Ry
adiabatic Omega 0.26983 Ry, photon 0.13492 Ry, x01 2.21730 bohr
adiabatic S parts: b 52.1391, vf -4.0309, g -6.9076 bohr^2/Ry
adiabatic S1 41.2007 bohr^2/Ry; contour residue -91.3544 bohr^3/Ry; ratio to exact S1 0.9631
adiabatic peak sigma 12.9916 bohr^4/Ry = 49.285 GM
adiabatic residue at w2: 1.9e-15 bohr^3/Ry
U 0.00 Ry: w1 0.28284, Omega 0.28284 Ry; S1 exact 80.0000, adiabatic 80.0000 bohr^2/Ry
U 0.05 Ry: w1 0.27202, Omega 0.27308 Ry; S1 exact 65.0281, adiabatic 64.6892 bohr^2/Ry
U 0.10 Ry: w1 0.26565, Omega 0.26983 Ry; S1 exact 42.7780, adiabatic 41.2007 bohr^2/Ry
U 0.20 Ry: w1 0.27138, Omega 0.28870 Ry; S1 exact -9.7283, adiabatic -16.4258 bohr^2/Ry
```
